# Symmetrized plane waves and block sizes of the plane-wave Hamiltonian: a numerical check

```python
"""Symmetrized plane waves and block sizes of a plane-wave Hamiltonian.

Result under test: for a symmorphic crystal the waves q = k+G are permuted by
the little group of k.  Irrep alpha (dimension d) occurs in a star of q
  m = (1/g) sum_R chi_alpha(R) * (number of waves of the star fixed by R)
times, and H splits into d equal blocks of size sum over stars of m.
Model: bcc lattice constant a, a Gaussian well of depth v0 and width s per site.
Wave vectors are stored as integers n with q = (2 pi/a) n/2.
Hartree atomic units.  All irrep matrices used here are real.
A glide crystal in two dimensions tests the phases of fractional translations.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants

HA_EV = physical_constants["Hartree energy in eV"][0]
a, v0, s = 6.0, 1.0, 1.0
unit = 2 * np.pi / a
k_int = np.array([1, 1, 1])
rng = np.random.default_rng(4)


def in_reciprocal_lattice(n):
    """n/2 must be an integer vector with even component sum (bcc crystal)."""
    return bool(np.all(n % 2 == 0) and n.sum() % 4 == 0)


def v_coefficient(g2):
    """Fourier coefficient of the potential; g2 = |G|^2 in bohr^-2."""
    return -v0 * (2*np.pi)**1.5 * s**3 / (a**3 / 2) * np.exp(-g2 * s**2 / 2)


def hamiltonian(n):
    diff = (n[:, None, :] - n[None, :, :]) / 2
    h = v_coefficient(unit**2 * (diff**2).sum(axis=2))
    return h + np.diag(0.5 * unit**2 * (n**2).sum(axis=1) / 4)


def waves_inside(limit, centre):
    """Waves with |n - centre|^2 <= limit, shortest q first."""
    r = int(np.sqrt(limit)) + 2
    found = [n for n in itertools.product(range(-r, r + 1), repeat=3)
             if in_reciprocal_lattice(np.array(n) - k_int)
             and ((np.array(n) - centre)**2).sum() <= limit]
    found.sort(key=lambda n: (sum(c*c for c in n), tuple(-c for c in n)))
    return np.array(found)


# Potential coefficients against Fourier quadrature of the real-space wells
ng = 32
x = np.arange(ng) * a / ng
corner = sum(np.exp(-(x - m*a)**2 / (2*s*s)) for m in range(-3, 5))
centre = sum(np.exp(-(x - (m+0.5)*a)**2 / (2*s*s)) for m in range(-4, 5))
v_grid = -v0 * (np.einsum("i,j,k->ijk", corner, corner, corner)
                + np.einsum("i,j,k->ijk", centre, centre, centre))
v_fft = np.fft.fftn(v_grid) / ng**3
for hkl in itertools.product(range(-5, 6), repeat=3):
    g2 = unit**2 * sum(c*c for c in hkl)
    expected = v_coefficient(g2) if sum(hkl) % 2 == 0 else 0.0
    assert abs(v_fft[hkl] - expected) < 1e-10

# Little group, found from its definition among the 48 cubic operations
cubic = []
for p in itertools.permutations(range(3)):
    for sign in itertools.product((1, -1), repeat=3):
        mat = np.zeros((3, 3), dtype=int)
        for i in range(3):
            mat[i, p[i]] = sign[i]
        cubic.append(mat)
group = [R for R in cubic if in_reciprocal_lattice(R @ k_int - k_int)]
g = len(group)
assert g == 24

# Irrep matrices of T_d
e_basis = np.array([[-1, -1, 2], [1, -1, 0]]).T / np.sqrt([6.0, 2.0])


def irrep_matrices(R):
    det = round(np.linalg.det(R))
    return {"A1": np.eye(1), "A2": det * np.eye(1),
            "E": e_basis.T @ np.abs(R) @ e_basis,
            "T1": det * R.astype(float), "T2": R.astype(float)}


D = [irrep_matrices(R) for R in group]
names = list(D[0])
dim = {al: D[0][al].shape[0] for al in names}
lookup = {tuple(R.ravel()): i for i, R in enumerate(group)}
for i, R in enumerate(group):
    for j, S in enumerate(group):
        product = lookup[tuple((R @ S).ravel())]
        for al in names:
            assert np.allclose(D[i][al] @ D[j][al], D[product][al])
ortho = np.array([np.concatenate([np.sqrt(dim[al]/g) * D[i][al].ravel()
                                  for al in names]) for i in range(g)])
assert ortho.shape == (g, g) and np.allclose(ortho.T @ ortho, np.eye(g))

# Plane waves, their permutations and their stars
waves = waves_inside(35, np.zeros(3, dtype=int))
N = len(waves)
index = {tuple(n): i for i, n in enumerate(waves)}
perm = [np.array([index[tuple(R @ n)] for n in waves]) for R in group]
H = hamiltonian(waves)
for p in perm:
    assert np.allclose(H[np.ix_(p, p)], H, atol=1e-13)

stars, seen = [], set()
for q0 in range(N):
    if q0 in seen:
        continue
    reps = {}
    for i in range(g):
        reps.setdefault(int(perm[i][q0]), i)
    stabilizer = [i for i in range(g) if perm[i][q0] == q0]
    stars.append({"q0": q0, "reps": reps, "stab": stabilizer})
    seen.update(reps)

# Multiplicities, stabilizer projectors and symmetrized plane waves
spw = {al: [[] for _ in range(dim[al])] for al in names}
labels = {al: [] for al in names}
for number, star in enumerate(stars):
    members = np.array(sorted(star["reps"]))
    fixed = np.array([np.sum(p[members] == members) for p in perm])
    star["mult"] = {}
    for al in names:
        chi = np.array([np.trace(D[i][al]) for i in range(g)])
        m_raw = np.mean(chi * fixed)
        m = round(m_raw)
        assert abs(m_raw - m) < 1e-10
        star["mult"][al] = m
        # explicit projector acting on the waves of this star
        proj = np.zeros((N, N))
        for i in range(g):
            proj[perm[i][members], members] += dim[al]/g * D[i][al][0, 0]
        assert np.allclose(proj @ proj, proj)
        assert np.linalg.matrix_rank(proj, tol=1e-8) == m
        average = np.mean([D[i][al] for i in star["stab"]], axis=0)
        w, vec = np.linalg.eigh(average)
        u = vec[:, w > 0.5]
        assert u.shape[1] == m
        for c in range(m):
            uc = u[:, c] * (1 if u[:, c].sum() >= 0 else -1)
            labels[al].append((number, uc))
            for row in range(dim[al]):
                f = np.zeros(N)
                for q, t in star["reps"].items():
                    f[q] = np.sqrt(dim[al]/len(members)) * (D[t][al] @ uc)[row]
                spw[al][row].append(f)
            assert np.allclose(proj @ spw[al][0][-1], spw[al][0][-1])

size = {al: len(labels[al]) for al in names}
assert sum(dim[al] * size[al] for al in names) == N
C = {al: [np.array(r).T for r in spw[al]] for al in names}
U = np.hstack([c for al in names for c in C[al]])
assert U.shape == (N, N) and np.allclose(U.T @ U, np.eye(N))

# Transformation law tested on functions of position
points = rng.uniform(-a, a, (5, 3))


def values(coefficients, r):
    return np.exp(1j * unit/2 * r @ waves.T) @ coefficients


for al in names:
    here = [values(c, points) for c in C[al]]
    for i, R in enumerate(group):
        moved_points = points @ R     # rows are R^-1 r
        for row in range(dim[al]):
            moved = values(C[al][row], moved_points)
            law = sum(D[i][al][j, row] * here[j] for j in range(dim[al]))
            assert np.allclose(moved, law, atol=1e-10)

# Blocks from one row of H per star, against the full transformation
block = {}
for al in names:
    h = np.zeros((size[al], size[al]))
    for i, (si, ui) in enumerate(labels[al]):
        for j, (sj, uj) in enumerate(labels[al]):
            A, B = stars[si], stars[sj]
            total = sum(ui @ D[t][al] @ uj * H[A["q0"], q]
                        for q, t in B["reps"].items())
            h[i, j] = np.sqrt(len(A["reps"]) / len(B["reps"])) * total
    block[al] = h
for al, be in itertools.product(names, repeat=2):
    for i in range(dim[al]):
        for j in range(dim[be]):
            part = C[al][i].T @ H @ C[be][j]
            target = block[al] if (al == be and i == j) else 0.0
            assert np.allclose(part, target, atol=1e-12)

# Unsymmetrized diagonalization, levels labelled by eigenspace characters
energy, W = np.linalg.eigh(H)
cuts = np.where(np.diff(energy) > 1e-8)[0] + 1
levels = {al: [] for al in names}
order = []
for cluster in np.split(np.arange(N), cuts):
    space = W[:, cluster]
    character = np.array([np.sum(space[p] * space) for p in perm])
    count = {al: np.mean([np.trace(D[i][al]) * character[i]
                          for i in range(g)]) for al in names}
    inside = [al for al in names if abs(count[al] - 1) < 1e-6]
    assert len(inside) == 1 and abs(sum(count.values()) - 1) < 1e-6
    assert len(cluster) == dim[inside[0]]
    levels[inside[0]].append(energy[cluster].mean())
    order.append(inside[0])
for al in names:
    assert len(levels[al]) == size[al]
    assert np.allclose(levels[al], np.linalg.eigvalsh(block[al]), atol=1e-10)
assert order[:2] == ["A1", "T2"]

# First-star energies by hand
kin = 0.5 * unit**2 * 0.75
v000, v110 = v_coefficient(0.0), v_coefficient(2 * unit**2)
hand_a1, hand_t2 = kin + v000 + 3*v110, kin + v000 - v110
assert abs(block["A1"][0, 0] - hand_a1) < 1e-12
assert abs(block["T2"][0, 0] - hand_t2) < 1e-12

# Larger basis, and a cutoff on |G| that cuts through stars
big = waves_inside(200, np.zeros(3, dtype=int))
e_big = np.linalg.eigvalsh(hamiltonian(big))
assert e_big[0] <= energy[0] and e_big[3] - e_big[1] < 1e-10
ball = waves_inside(32, k_int)
e_ball = np.linalg.eigvalsh(hamiltonian(ball))
ball_split = e_ball[3] - e_ball[1]
ball_set = {tuple(n) for n in ball}
kept = sum(all(tuple(R @ n) in ball_set for n in ball) for R in group)
assert kept < g and ball_split > 1e-6 and energy[3] - energy[1] < 1e-10

# Glide crystal: (x, y) -> (x + la/2, -y), rectangular cell, k = 0
la, lb, width, y0, hmax = 6.0, 5.0, 0.6, 1.0, 3
hl = np.array(list(itertools.product(range(-hmax, hmax + 1), repeat=2)))
q2 = 2 * np.pi * hl / np.array([la, lb])
G2 = q2[:, None, :] - q2[None, :, :]
sites = np.array([[0.0, y0], [la/2, -y0]])
structure = np.exp(-1j * G2 @ sites.T).sum(axis=2)
H2 = (-v0 * 2*np.pi*width**2 / (la*lb)
      * np.exp(-(G2**2).sum(axis=2) * width**2 / 2) * structure)
H2 = H2 + np.diag(0.5 * (q2**2).sum(axis=1))
_, W2 = np.linalg.eigh(H2)
r2 = rng.uniform(0, 5, (200, 2))
r2_back = np.column_stack([r2[:, 0] - la/2, -r2[:, 1]])
psi = np.exp(1j * r2 @ q2.T) @ W2
psi_back = np.exp(1j * r2_back @ q2.T) @ W2
parity = (psi.conj() * psi_back).sum(axis=0) / (abs(psi)**2).sum(axis=0)
assert np.allclose(abs(parity.real), 1, atol=1e-6)
assert np.allclose(psi_back, psi * parity, atol=1e-5)
even_found = int(np.sum(parity.real > 0))
on_line = hl[hl[:, 1] == 0]
even_phase = (len(hl) + int(np.sum((-1.0)**np.abs(on_line[:, 0])))) // 2
even_plain = (len(hl) + len(on_line)) // 2
assert even_found == even_phase and even_found != even_plain

# Report
print(f"lattice constant {a} bohr, depth {v0} Ha, width {s} bohr")
print(f"2 pi/a = {unit:.6f} bohr^-1; little group order {g}")
print(f"plane waves {N}, stars {len(stars)}")
print("star: representative q (2pi/a), |q|^2 ((2pi/a)^2), waves,",
      "stabilizer order, multiplicities", " ".join(names))
for i, star in enumerate(stars):
    n = waves[star["q0"]]
    print(f" {i+1}: ({n[0]/2:.1f},{n[1]/2:.1f},{n[2]/2:.1f})",
          f"{(n**2).sum()/4:.2f}", len(star["reps"]), len(star["stab"]),
          "|", *[star["mult"][al] for al in names])
print("first star: q (2pi/a) | A1 coefficient | T2 coefficients, rows 1-3")
for q in sorted(stars[0]["reps"]):
    print(" ", waves[q] / 2, f"| {C['A1'][0][q, 0]:.3f} |",
          " ".join(f"{C['T2'][i][q, 0]:.3f}" for i in range(3)))
print("irrep: dimension, block size, lowest level (Ha)")
for al in names:
    print(f" {al}: {dim[al]}, {size[al]}, {levels[al][0]:.6f}")
print("distinct levels in full diagonalization:", len(order))
cost = sum(size[al]**3 for al in names)
print(f"N^3 = {N**3}, sum of block sizes cubed = {cost},",
      f"ratio {N**3/cost:.1f}")
print(f"first-star kinetic energy {kin:.6f} Ha")
print(f"V(000) = {v000:.6f} Ha, V(110) = {v110:.6f} Ha")
print(f"first star alone: A1 {hand_a1:.6f} Ha, T2 {hand_t2:.6f} Ha")
print(f"all {N} waves: A1 {energy[0]:.6f} Ha = {energy[0]*HA_EV:.4f} eV")
print(f"all {N} waves: T2 {energy[1]:.6f} Ha = {energy[1]*HA_EV:.4f} eV")
print(f"{len(big)} waves: A1 {e_big[0]:.6f} Ha, T2 {e_big[1]:.6f} Ha")
print(f"cutoff |G|^2 <= 8 (2pi/a)^2: {len(ball)} waves,",
      f"{kept} operations keep the set")
print(" levels 2-4 (Ha):", " ".join(f"{e:.6f}" for e in e_ball[1:4]))
print(f" splitting of the T2 level: {ball_split:.3e} Ha")
print(f"glide cell {la} x {lb} bohr, depth {v0} Ha, width {width} bohr,",
      f"site height {y0} bohr")
print(f"glide crystal: {len(hl)} waves, {len(on_line)} fixed by the mirror")
print(f" even states found in real space: {even_found}")
print(f" predicted with phases: {even_phase}; without: {even_plain}")
print("every check passed")
```

It prints:

```
lattice constant 6.0 bohr, depth 1.0 Ha, width 1.0 bohr
2 pi/a = 1.047198 bohr^-1; little group order 24
plane waves 68, stars 6
star: representative q (2pi/a), |q|^2 ((2pi/a)^2), waves, stabilizer order, multiplicities A1 A2 E T1 T2
 1: (0.5,0.5,0.5) 0.75 4 6 | 1 0 0 0 1
 2: (1.5,0.5,-0.5) 2.75 12 2 | 1 0 1 1 2
 3: (1.5,1.5,0.5) 4.75 12 2 | 1 0 1 1 2
 4: (2.5,0.5,0.5) 6.75 12 2 | 1 0 1 1 2
 5: (1.5,1.5,-1.5) 6.75 4 6 | 1 0 0 0 1
 6: (2.5,1.5,-0.5) 8.75 24 1 | 1 1 2 3 3
first star: q (2pi/a) | A1 coefficient | T2 coefficients, rows 1-3
  [0.5 0.5 0.5] | 0.500 | 0.500 0.500 0.500
  [ 0.5 -0.5 -0.5] | 0.500 | 0.500 -0.500 -0.500
  [-0.5  0.5 -0.5] | 0.500 | -0.500 0.500 -0.500
  [-0.5 -0.5  0.5] | 0.500 | -0.500 -0.500 0.500
irrep: dimension, block size, lowest level (Ha)
 A1: 1, 6, 0.071066
 A2: 1, 1, 4.741353
 E: 2, 5, 1.366038
 T1: 3, 6, 1.448885
 T2: 3, 11, 0.304065
distinct levels in full diagonalization: 29
N^3 = 314432, sum of block sizes cubed = 1889, ratio 166.5
first-star kinetic energy 0.411234 Ha
V(000) = -0.145830 Ha, V(110) = -0.048707 Ha
first star alone: A1 0.119284 Ha, T2 0.314111 Ha
all 68 waves: A1 0.071066 Ha = 1.9338 eV
all 68 waves: T2 0.304065 Ha = 8.2740 eV
736 waves: A1 0.070934 Ha, T2 0.304005 Ha
cutoff |G|^2 <= 8 (2pi/a)^2: 55 waves, 6 operations keep the set
 levels 2-4 (Ha): 0.304258 0.304362 0.304362
 splitting of the T2 level: 1.045e-04 Ha
glide cell 6.0 x 5.0 bohr, depth 1.0 Ha, width 0.6 bohr, site height 1.0 bohr
glide crystal: 49 waves, 7 fixed by the mirror
 even states found in real space: 24
 predicted with phases: 24; without: 28
every check passed
```
